# Thermal enhancement of field-emission conductance in a metal–semiconductor contact: a numerical check

```python
# Result under test: a tunnel contact whose exponent is linear in energy,
# b = b0 - c*(E - mu), has zero-bias conductance G(T)/G(0) = x/sin(x),
# with x = pi*c*kT and 0 < c*kT < 1.
# Symbols: zeta = Fermi energy above the bulk band edge, phi = barrier above
# the Fermi level, top = phi + zeta, e00 = tunnelling energy of the depletion
# barrier, slope = c, curv = coefficient of (E - mu)^2 in b.
# Internal units are atomic; E is measured from the bulk band edge.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import expit

HA = sc.value('Hartree energy in eV')
BOHR = sc.value('Bohr radius') * 1e10          # angstrom
BOHR_CM = BOHR * 1e-8
KB = sc.k / sc.e / HA                          # hartree per kelvin
SIEMENS = sc.e**2 / sc.hbar                    # atomic unit of conductance

# Rough, round inputs
doping_cm, mass, kappa = 1e19, 0.07, 13.0
phi_ev, gap_ev, temp = 0.8, 1.4, 300.0
upper_offset_ev, upper_mass = 0.3, 0.55
metal_depth_ev, metal_mass = 5.0, 1.0

doping = doping_cm * BOHR_CM**3
eps = kappa / (4 * np.pi)
phi, gap, kt = phi_ev / HA, gap_ev / HA, KB * temp
zeta = (3 * np.pi**2 * doping)**(2 / 3) / (2 * mass)
top = phi + zeta
width = np.sqrt(2 * eps * top / doping)
e00 = 0.5 * np.sqrt(doping / (mass * eps))


def exponent(energy, barrier_top=top, scale=e00):
    """Closed-form WKB exponent; zero above the barrier top."""
    e = np.clip(energy, 1e-14, barrier_top)
    return (np.sqrt(barrier_top * (barrier_top - e))
            - e * np.arccosh(np.sqrt(barrier_top / e))) / scale


def profile_exponent(energy, fermi=zeta, image=False, band_gap=None):
    """WKB exponent by direct quadrature over the barrier profile."""
    height = phi + fermi
    w = np.sqrt(2 * eps * height / doping)
    n = 200000
    s = (np.arange(n) + 0.5) * w / n
    u = doping * (w - s)**2 / (2 * eps)
    if image:
        u = u - 1 / (4 * kappa * s)
    q = np.clip(u - energy, 0, None)
    if band_gap is not None:
        q = q * (1 - q / band_gap)
    return 2 * np.sum(np.sqrt(2 * mass * q)) * w / n


def profile_slope(fermi=zeta, **options):
    h = 0.005 / HA
    return (profile_exponent(fermi - h, fermi, **options)
            - profile_exponent(fermi + h, fermi, **options)) / (2 * h)


def gain(x):
    return x / np.sin(x)


b0 = float(exponent(zeta))
slope = np.arccosh(np.sqrt(top / zeta)) / e00
curv = np.sqrt(top) / (4 * e00 * zeta * np.sqrt(phi))
x300 = np.pi * slope * kt

# Thermal integrals, in units of kT, by quadrature
for a in (0.1, 0.35, slope * kt, 0.8):
    supply = quad(lambda y: np.exp(a * y) * expit(-y), -400, 0, limit=400)[0]
    supply += quad(lambda y: np.exp(a * y) * expit(-y), 0, 300, limit=400)[0]
    window = quad(lambda y: np.exp(a * y) * expit(y) * expit(-y),
                  -60, 0, limit=400)[0]
    window += quad(lambda y: np.exp(a * y) * expit(y) * expit(-y),
                   0, 300, limit=400)[0]
    assert abs(a * supply / gain(np.pi * a) - 1) < 1e-7
    assert abs(window / gain(np.pi * a) - 1) < 1e-7

# Exponent, slope and curvature from the barrier profile
assert abs(profile_exponent(zeta) / b0 - 1) < 1e-5
assert abs(profile_slope() / slope - 1) < 5e-4
step = 0.005 / HA
second = (profile_exponent(zeta + step) + profile_exponent(zeta - step)
          - 2 * profile_exponent(zeta)) / step**2
assert abs(0.5 * second / curv - 1) < 5e-3

# Conductance from a current whose barrier moves with the bias
energy = np.linspace(0, top + 0.3 / HA, 40001)


def current(bias):
    supply = kt * (np.logaddexp(0, (zeta - energy) / kt)
                   - np.logaddexp(0, (zeta - bias - energy) / kt))
    trans = np.exp(-exponent(energy, top - bias))
    return mass / (2 * np.pi**2) * simpson(trans * supply, x=energy)


dv = 0.001 / HA
g_bias = (current(dv) - current(-dv)) / (2 * dv)
g_full = mass / (2 * np.pi**2) * simpson(
    np.exp(-exponent(energy)) * expit((zeta - energy) / kt), x=energy)
assert abs(g_bias / g_full - 1) < 1e-3

# Conductance from an explicit sum over transverse wave vectors
ex = np.linspace(0, top + 0.3 / HA, 1601)
kp = np.linspace(0, np.sqrt(2 * mass * (top + 0.3 / HA)), 801)
arg = (ex[None, :] + kp[:, None]**2 / (2 * mass) - zeta) / kt
inner = simpson(np.exp(-exponent(ex)) * expit(arg) * expit(-arg) / kt,
                x=ex, axis=1)
g_modes = simpson(kp * inner / (2 * np.pi), x=kp) / np.pi
assert abs(g_modes / g_full - 1) < 1e-3


def full_gain(thermal, scale=e00):
    """Warm-to-cold conductance ratio with the unexpanded WKB exponent."""
    low = np.linspace(0, zeta, 40001)
    high = np.linspace(zeta, top + 0.5 / HA, 40001)
    ref = exponent(zeta, top, scale)
    w_low = np.exp(ref - exponent(low, top, scale))
    w_high = np.exp(ref - exponent(high, top, scale))
    cold = simpson(w_low, x=low)
    warm = simpson(w_low * expit((zeta - low) / thermal), x=low)
    warm += simpson(w_high * expit((zeta - high) / thermal), x=high)
    return warm / cold


# Curvature correction: thicker barrier and lower kT at the same x
correction = -curv * ((np.pi * kt)**2 * (1 / np.sin(x300)**2
             + 1 / np.tan(x300)**2) - 2 / slope**2)
factor = 50.0
deviation = full_gain(kt / factor, e00 / factor) / gain(x300) - 1
assert abs(factor * deviation / correction - 1) < 0.05
full300 = full_gain(kt)
assert abs(full300 / gain(x300) - 1) < 0.15


def wave_transmission(e, potential, d, left_depth, left_mass):
    """Transmission from the wave equation with constant-potential slices."""
    k_right = np.sqrt(2 * mass * e)
    psi, dpsi = np.ones_like(e, dtype=complex), 1j * k_right
    for u in potential[::-1]:
        kap = np.sqrt(2 * mass * (u - e) + 1e-14j)
        ch, sh = np.cosh(kap * d), np.sinh(kap * d)
        psi, dpsi = psi * ch - dpsi * sh / kap, dpsi * ch - psi * kap * sh
    v_left = np.sqrt(2 * (e + left_depth) / left_mass)
    incoming = 0.5 * (psi + dpsi / mass / (1j * v_left))
    return k_right / mass / (v_left * np.abs(incoming)**2)


# Wave solver against the textbook square barrier
e_sq, u_sq, l_sq = np.array([0.01]), 0.03, 40.0
t_sq = wave_transmission(e_sq, np.full(50, u_sq), l_sq / 50, 0.0, mass)[0]
k_sq = np.sqrt(2 * mass * (u_sq - 0.01))
ref_sq = 1 / (1 + u_sq**2 * np.sinh(k_sq * l_sq)**2
              / (4 * 0.01 * (u_sq - 0.01)))
assert abs(t_sq / ref_sq - 1) < 1e-6

slices = 800
s_mid = (np.arange(slices) + 0.5) * width / slices
u_mid = doping * (width - s_mid)**2 / (2 * eps)
depth = metal_depth_ev / HA - zeta             # metal band bottom below E = 0
e_low = np.linspace(1e-7, zeta, 401)
e_high = np.linspace(zeta, top + 0.3 / HA, 801)
t_low = wave_transmission(e_low, u_mid, width / slices, depth, metal_mass)
t_high = wave_transmission(e_high, u_mid, width / slices, depth, metal_mass)
wave_gain = (simpson(t_low * expit((zeta - e_low) / kt), x=e_low)
             + simpson(t_high * expit((zeta - e_high) / kt), x=e_high)
             ) / simpson(t_low, x=e_low)
assert abs(wave_gain / full300 - 1) < 0.15


def density(mu, dos_mass, thermal):
    t = np.linspace(0, np.sqrt(1.5 / HA), 8001)
    return (np.sqrt(2) * dos_mass**1.5 / np.pi**2
            * simpson(2 * t**2 * expit((mu - t**2) / thermal), x=t))


assert abs(density(zeta, mass, KB * 10) / doping - 1) < 1e-3

# Sizes of neglected effects
zeta_warm = brentq(lambda mu: density(mu, mass, kt) - doping,
                   0.5 * zeta, 1.2 * zeta)
fill_factor = np.exp(b0 - exponent(zeta_warm, phi + zeta_warm))
zeta_two = 0.5 * gap * (np.sqrt(1 + 4 * zeta / gap) - 1)
upper_share = density(zeta_two - upper_offset_ev / HA, upper_mass, kt) / doping
over_top = (kt * np.log1p(np.exp(-phi / kt)) * mass / (2 * np.pi**2)) / g_full
screening = np.sqrt(2 * eps * zeta / (3 * doping))
cases = [('image force', zeta, dict(image=True)),
         ('two-band', zeta_two, dict(band_gap=gap)),
         ('both', zeta_two, dict(image=True, band_gap=gap))]

g_cold = mass * np.exp(-b0) / (2 * np.pi**2 * slope)
to_si = SIEMENS / BOHR_CM**2                   # S per cm^2

print(f'doping {doping_cm:.1e} cm^-3')
print(f'mass {mass} electron masses; relative permittivity {kappa}')
print(f'barrier above Fermi level {phi_ev} eV; gap {gap_ev} eV')
print(f'temperature {temp:.0f} K; kT {kt*HA:.5f} eV')
print(f'Fermi energy zeta {zeta*HA:.4f} eV')
print(f'barrier top above band edge U0 {top*HA:.4f} eV')
print(f'depletion width {width*BOHR:.1f} angstrom')
print(f'peak field {2*top*HA/(width*BOHR)*100:.3f} MV/cm')
print(f'E00 {e00*HA:.5f} eV')
print(f'exponent at Fermi level b0 {b0:.4f}')
print(f'WKB transmission at Fermi level {np.exp(-b0):.3e}')
print(f'slope c {slope/HA:.3f} per eV')
print(f'curvature g {curv/HA**2:.3f} per eV^2')
print(f'c*kT {slope*kt:.4f}; x {x300:.4f} rad; sin x {np.sin(x300):.4f}')
print(f'gain x/sin x {gain(x300):.4f}')
print(f'two-term series 1+x^2/6 {1+x300**2/6:.4f}')
print(f'first-order curvature change of gain {100*correction:.2f} percent')
print(f'full WKB gain {full300:.4f}')
print(f'wave-equation gain {wave_gain:.4f}')
print(f'wave/WKB transmission at Fermi level {t_low[-1]*np.exp(b0):.3f}')
print(f'metal band depth {metal_depth_ev} eV; metal mass {metal_mass}')
print(f'band-bottom factor exp(-c*zeta) {np.exp(-slope*zeta):.5f}')
print(f'temperature where c*kT=1: {1/(slope*KB):.1f} K')
print(f'linear resistivity at 0 K {1/(g_cold*to_si):.3e} ohm cm^2')
print(f'linear resistivity at 300 K '
      f'{1/(g_cold*gain(x300)*to_si):.3e} ohm cm^2')
print(f'full WKB resistivity at 300 K {1/(g_full*to_si):.3e} ohm cm^2')
for t_k in (77.0, 200.0, 300.0, 400.0):
    x_t = np.pi * slope * KB * t_k
    print(f'T {t_k:.0f} K: x {x_t:.4f}, x/sin x {gain(x_t):.4f}, '
          f'full WKB gain {full_gain(KB*t_k):.4f}')
print(f'scaled test, factor {factor:.0f}: deviation {deviation:.3e}, '
      f'predicted {correction/factor:.3e}')
for name, fermi, options in cases:
    c_case = profile_slope(fermi, **options)
    b_case = profile_exponent(fermi, fermi, **options)
    print(f'{name}: b0 {b_case:.3f}, c {c_case/HA:.3f} per eV, '
          f'x/sin x {gain(np.pi*c_case*kt):.4f}')
print(f'two-band Fermi energy {zeta_two*HA:.4f} eV')
print(f'Fermi energy at 300 K, fixed density {zeta_warm*HA:.4f} eV')
print(f'exponential factor from that shift {fill_factor:.4f}')
print(f'upper valley: offset {upper_offset_ev} eV, mass {upper_mass}')
print(f'upper-valley density/doping, Fermi level held '
      f'{100*upper_share:.1f} percent')
print(f'over-barrier share of conductance {over_top:.2e}')
print(f'screening length {screening*BOHR:.1f} angstrom')
print(f'mean donor spacing {doping**(-1/3)*BOHR:.1f} angstrom')
print('PASS')
```

It prints:

```
doping 1.0e+19 cm^-3
mass 0.07 electron masses; relative permittivity 13.0
barrier above Fermi level 0.8 eV; gap 1.4 eV
temperature 300 K; kT 0.02585 eV
Fermi energy zeta 0.2418 eV
barrier top above band edge U0 1.0418 eV
depletion width 122.3 angstrom
peak field 1.703 MV/cm
E00 0.06155 eV
exponent at Fermi level b0 9.4917
WKB transmission at Fermi level 7.548e-05
slope c 22.091 per eV
curvature g 19.171 per eV^2
c*kT 0.5711; x 1.7941 rad; sin x 0.9752
gain x/sin x 1.8398
two-term series 1+x^2/6 1.5365
first-order curvature change of gain -6.09 percent
full WKB gain 1.7812
wave-equation gain 1.8182
wave/WKB transmission at Fermi level 1.933
metal band depth 5.0 eV; metal mass 1.0
band-bottom factor exp(-c*zeta) 0.00479
temperature where c*kT=1: 525.3 K
linear resistivity at 0 K 2.584e-04 ohm cm^2
linear resistivity at 300 K 1.404e-04 ohm cm^2
full WKB resistivity at 300 K 1.568e-04 ohm cm^2
T 77 K: x 0.4605, x/sin x 1.0362, full WKB gain 1.0389
T 200 K: x 1.1961, x/sin x 1.2853, full WKB gain 1.2939
T 300 K: x 1.7941, x/sin x 1.8398, full WKB gain 1.7812
T 400 K: x 2.3922, x/sin x 3.5116, full WKB gain 2.7556
scaled test, factor 50: deviation -1.197e-03, predicted -1.219e-03
image force: b0 9.096, c 22.148 per eV, x/sin x 1.8466
two-band: b0 8.016, c 16.885 per eV, x/sin x 1.3991
both: b0 7.838, c 17.298 per eV, x/sin x 1.4245
two-band Fermi energy 0.2102 eV
Fermi energy at 300 K, fixed density 0.2395 eV
exponential factor from that shift 0.9819
upper valley: offset 0.3 eV, mass 0.55
upper-valley density/doping, Fermi level held 3.1 percent
over-barrier share of conductance 1.67e-10
screening length 34.0 angstrom
mean donor spacing 46.4 angstrom
PASS
```
